# Upper Intersystem Crossing of the NV Centre at Zero Temperature: a program that tests the result

```python
"""
Upper intersystem crossing of the NV centre, triplet 3E -> singlet 1A1, T = 0.
Result under test (leading order in the coupling to e-type phonons):
  rate(A1)   = 4 pi L^2 F(D) / hbar
  rate(E1,2) = 4 pi L^2 / hbar * int J(e)/e^2 F(D-e) de
  rate(A2)   = 4 pi L^2 / hbar * int int J(e)J(f) (e-f)^2
               / (e^2 f^2 (e+f)^2) F(D-e-f) de df
L : transverse spin-orbit constant, half of the one-electron constant
D : energy gap 3E - 1A1;  F : vibrational overlap per unit energy
J : spectral density of e phonons per polarization, J = eta e^3 below a cutoff
Energies are in meV, rates in 1/s.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.linalg import expm, null_space, eigh
from scipy.special import gammaln

hbar = constants.hbar / constants.e * 1e3      # meV s

# ---------- four electrons in the orbitals ex, ey, a1 ----------
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1, -1
orb_l = [-1j * levi[k] for k in range(3)]      # a1 behaves as z, ex as x, ey as y
spin = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
        np.diag([1, -1]) / 2]
id2, id3 = np.eye(2), np.eye(3)

lower, parity = np.array([[0, 1], [0, 0]]), np.diag([1, -1])
annihilate = []
for site in range(6):
    op = np.eye(1)
    for other in range(6):
        op = np.kron(op, parity if other < site else lower if other == site else id2)
    annihilate.append(op)
count = sum(c.T @ c for c in annihilate).diagonal()
keep = np.where(np.isclose(count, 4))[0]


def many(h):
    """Many-electron matrix of a one-electron operator, four-electron sector."""
    total = np.zeros((64, 64), complex)
    for p in range(6):
        for q in range(6):
            if h[p, q] != 0:
                total += h[p, q] * annihilate[p].T @ annihilate[q]
    return total[np.ix_(keep, keep)]


one = np.eye(len(keep))
S_ops = [many(np.kron(id3, s)) for s in spin]
L_ops = [many(np.kron(l, id2)) for l in orb_l]
S2 = sum(s @ s for s in S_ops)
Sz2, Lz2 = S_ops[2] @ S_ops[2], L_ops[2] @ L_ops[2]
N_a = many(np.kron(np.diag([0, 0, 1]), id2))


def common(*ops):
    """Joint null space of commuting Hermitian operators."""
    return null_space(sum(o @ o for o in ops), rcond=1e-9)


singlet_A = common(N_a - 2 * one, S2, Lz2)
singlet_E = common(N_a - 2 * one, S2, Lz2 - 4 * one)
trip = common(N_a - one, S2 - 2 * one, Sz2 - one)
trip0 = common(N_a - one, S2 - 2 * one, Sz2)
assert [m.shape[1] for m in (singlet_A, singlet_E, trip, trip0)] == [1, 2, 4, 2]

# C3v symmetry acting on orbitals and spins together
rot = expm(-2j * np.pi / 3 * (L_ops[2] + S_ops[2]))
mirror = expm(-1j * np.pi * (L_ops[0] + S_ops[0]))
assert np.allclose(mirror @ singlet_A, singlet_A)
assert np.allclose(rot @ singlet_A, singlet_A)
turns = sum(np.linalg.matrix_power(rot, k) for k in range(3))
proj1 = trip.conj().T @ (turns + mirror @ turns) @ trip / 6
proj2 = trip.conj().T @ (turns - mirror @ turns) @ trip / 6
id4 = np.eye(4)
v_A1 = null_space(id4 - proj1, rcond=1e-9)
v_A2 = null_space(id4 - proj2, rcond=1e-9)
v_E = null_space(proj1 + proj2, rcond=1e-9)
assert (v_A1.shape[1], v_A2.shape[1], v_E.shape[1]) == (1, 1, 2)
v_A1, v_A2 = v_A1[:, 0], v_A2[:, 0]

# spin-orbit matrix elements, with unequal one-electron constants
lam_z, lam_p = 0.7, 2.0
L_unit = lam_p / 2
H_so = many(lam_z * np.kron(orb_l[2], spin[2])
            + lam_p * (np.kron(orb_l[0], spin[0]) + np.kron(orb_l[1], spin[1])))
axial = trip.conj().T @ H_so @ trip
for v in (v_A1, v_A2):
    assert np.isclose((v.conj() @ axial @ v).real, lam_z / 2)
assert np.allclose(v_E.conj().T @ axial @ v_E, -lam_z / 2 * id2)
d = (singlet_A.conj().T @ H_so @ trip)[0]
c_A1, c_A2 = abs(d @ v_A1) / L_unit, abs(d @ v_A2) / L_unit
c_E = np.linalg.norm(d @ v_E) / L_unit
c_0 = np.linalg.norm(singlet_A.conj().T @ H_so @ trip0) / L_unit
assert np.isclose(c_A1, np.sqrt(2)) and max(c_A2, c_E, c_0) < 1e-10
to_1E = singlet_E.conj().T @ H_so @ trip
c2_1E = np.linalg.norm(to_1E @ v_E) ** 2 / 2 / L_unit ** 2
assert c2_1E > 0.1
assert np.linalg.norm(to_1E @ np.column_stack([v_A1, v_A2])) < 1e-10

# e-phonon operators inside the triplet, from one-electron quadrupoles
q_x = np.diag([1, -1, 0])
q_y = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]])
V = [trip.conj().T @ many(np.kron(q, id2)) @ trip for q in (q_x, q_y)]
assert np.allclose(V[0] @ V[0], id4) and np.allclose(V[0] @ V[1], -V[1] @ V[0])


# ---------- exact dressed states with two e doublets ----------
def dressed_weights(start, energies, couplings, top=4):
    """Weights on 1A1 by number of e phonons, in units of 2 L^2."""
    states = [n for n in itertools.product(range(top + 1), repeat=4) if sum(n) <= top]
    index = {n: i for i, n in enumerate(states)}
    size = len(states)
    mode_e = np.repeat(energies, 2)
    H = np.kron(id4, np.diag([np.dot(n, mode_e) for n in states])).astype(complex)
    for m in range(4):
        x = np.zeros((size, size))
        for n, i in index.items():
            up = n[:m] + (n[m] + 1,) + n[m + 1:]
            if up in index:
                x[i, index[up]] = x[index[up], i] = np.sqrt(n[m] + 1)
        H += couplings[m // 2] * np.kron(V[m % 2], x)
    val, vec = eigh(H)
    assert val[3] - val[0] < 1e-9 and val[4] - val[3] > 0.5
    bare = np.kron(start, np.eye(size)[index[(0, 0, 0, 0)]])
    low = vec[:, :4]
    psi = low @ (low.conj().T @ bare)
    psi /= np.linalg.norm(psi)
    amp = abs(d @ psi.reshape(4, size)) ** 2 / (2 * L_unit ** 2)
    quanta = np.array([sum(n) for n in states])
    return np.array([amp[quanta == q].sum() for q in range(top + 1)])


en, gc = np.array([1.0, 1.7]), np.array([0.03, 0.04])
w_A1 = dressed_weights(v_A1, en, gc)
w_E = dressed_weights(v_E[:, 0], en, gc)
w_A2 = dressed_weights(v_A2, en, gc)
w_same = dressed_weights(v_A2, np.array([1.0, 1.0]), gc)
one_ph = np.sum(gc ** 2 / en ** 2)
two_ph = 2 * (gc[0] * gc[1] * (en[0] - en[1]) / (en[0] * en[1] * en.sum())) ** 2
assert abs(w_A1[0] - (1 - 2 * one_ph)) < 1e-4
assert w_E[0] < 1e-20 and abs(w_E[1] / one_ph - 1) < 0.02
assert max(w_A2[:2]) < 1e-20 and abs(w_A2[2] / two_ph - 1) < 0.03
assert w_same.sum() < 1e-20

# ---------- vibrational overlap ----------
L_perp, gap, S_hr, hw, sig = 0.02, 400.0, 3.0, 70.0, 15.0
eta, cut, singlet_gap = 5e-5, 50.0, 1200.0


def F(E):
    n = np.arange(1, 90)
    E = np.asarray(E, float)[..., None]
    weight = np.exp(-S_hr + n * np.log(S_hr) - gammaln(n + 1))
    width = sig * np.sqrt(n)
    return np.sum(weight * np.exp(-(E - n * hw) ** 2 / (2 * width ** 2))
                  / (width * np.sqrt(2 * np.pi)), axis=-1)


# Poisson law from the overlap integrals of displaced oscillator functions
q = np.linspace(-14, 14, 6001)
shift = np.sqrt(2 * S_hr)
ground = np.pi ** -0.25 * np.exp(-(q - shift) ** 2 / 2)
prev, cur = np.zeros_like(q), np.pi ** -0.25 * np.exp(-q ** 2 / 2)
for n in range(10):
    overlap2 = (np.sum(ground * cur) * (q[1] - q[0])) ** 2
    assert abs(overlap2 - np.exp(-S_hr + n * np.log(S_hr) - gammaln(n + 1))) < 1e-9
    prev, cur = cur, np.sqrt(2 / (n + 1)) * q * cur - np.sqrt(n / (n + 1)) * prev

# many separate modes, one per meV, their level distributions convolved
hist = np.zeros(801)
hist[0] = 1
for e in range(1, 151):
    s = S_hr * np.exp(-(e - hw) ** 2 / (2 * sig ** 2)) / (sig * np.sqrt(2 * np.pi))
    new = np.zeros_like(hist)
    for n in range(9):
        if n * e <= 800:
            p = np.exp(-s - gammaln(n + 1)) * s ** n
            new[n * e:] += p * hist[:801 - n * e]
    hist = new
for e in (300, 400, 500):
    assert abs(hist[e] / F(e) - 1) < 1e-3

# decay into a dense ladder, by diagonalization (time in hbar/meV)
L_test, step = 4.0, 0.4
ladder = np.arange(2, 800, step)
H = np.diag(np.concatenate([[gap], ladder]))
H[0, 1:] = H[1:, 0] = np.sqrt(2 * L_test ** 2 * F(ladder) * step)
val, vec = np.linalg.eigh(H)
t1, t2 = 3.0, 13.0
surv = [abs(np.sum(vec[0] ** 2 * np.exp(-1j * val * t))) ** 2 for t in (t1, t2)]
ladder_rate = np.log(surv[0] / surv[1]) / (t2 - t1)
golden = 4 * np.pi * L_test ** 2 * F(gap)
assert abs(ladder_rate / golden - 1) < 0.03

# ---------- rates ----------
node, wt = np.polynomial.legendre.leggauss(80)
node, wt = cut * (node + 1) / 2, cut * wt / 2


def ratios(D):
    """Rates of E1,2 and of A2 divided by the rate of A1."""
    r_E = np.sum(wt * eta * node * F(D - node)) / F(D)
    a, b = node[:, None], node[None, :]
    kernel = eta ** 2 * a * b * (a - b) ** 2 / (a + b) ** 2
    r_A2 = np.sum(wt[:, None] * wt * kernel * F(D - a - b)) / F(D)
    return r_E, r_A2


def rate_A1(D):
    return 4 * np.pi * L_perp ** 2 * F(D) / hbar


r_E, r_A2 = ratios(gap)

# same ratios from an explicit sum over a discrete bath with operator products
M = 40
e_k = (np.arange(M) + 0.5) * cut / M
g_k = np.sqrt(eta * e_k ** 3 * cut / M)
modes = [(e_k[k], g_k[k], V[p]) for k in range(M) for p in range(2)]
sum_E = sum(abs(d @ Vk @ v_E[:, 0] * g / e) ** 2 * F(gap - e) for e, g, Vk in modes)
sum_A2 = 0.0
F_pair = {m: F(gap - m * cut / M) for m in range(1, 2 * M + 1)}
for (i, (e, g, A)), (j, (f, h, B)) in itertools.combinations(enumerate(modes), 2):
    amp = g * h * (d @ (B @ (A @ v_A2)) / e + d @ (A @ (B @ v_A2)) / f) / (e + f)
    sum_A2 += abs(amp) ** 2 * F_pair[i // 2 + j // 2 + 1]
norm = 2 * L_unit ** 2 * F(gap)
assert abs(sum_E / norm / r_E - 1) < 0.01
assert abs(sum_A2 / norm / r_A2 - 1) < 0.02

W = eta * cut ** 2 / 2
G1 = rate_A1(gap)
G_1E = 2 * np.pi / hbar * c2_1E * L_perp ** 2 * F(gap + singlet_gap)
assert r_A2 < 0.1 * r_E < 0.1 and G_1E < 1e-3 * r_E * G1

print("Matrix elements to 1A1 in units of Lambda_perp:")
print(f"  A1 {c_A1:.6f}, A2 {c_A2:.1e}, E1,2 {c_E:.1e}, Ex,Ey {c_0:.1e}")
print(f"Squared coupling E1,2 to 1E / Lambda_perp^2: {c2_1E:.4f}")
print("Vibronic test, weights in units of 2 Lambda_perp^2:")
print(f"  doublet energies {en[0]:.1f}, {en[1]:.1f}; couplings {gc[0]:.2f}, {gc[1]:.2f}")
print(f"  A1, no phonon: exact {w_A1[0]:.6f}, formula {1 - 2 * one_ph:.6f}")
print(f"  E1,2, one phonon: exact {w_E[1]:.4e}, formula {one_ph:.4e}")
print(f"  A2, two phonons: exact {w_A2[2]:.4e}, formula {two_ph:.4e}")
print(f"  A2, equal doublet energies: exact {w_same.sum():.1e}")
print(f"Ladder test, Lambda_perp = {L_test:.1f} meV:")
print(f"  hbar*rate exact {ladder_rate:.4f} meV, golden rule {golden:.4f} meV")
print("Model parameters:")
print(f"  Lambda_perp = {L_perp} meV, gap = {gap:.0f} meV")
print(f"  S = {S_hr:.0f}, mode energy = {hw:.0f} meV, width = {sig:.0f} meV")
print(f"  eta = {eta:.1e} meV^-2, cutoff = {cut:.0f} meV")
print(f"  1A1-1E gap = {singlet_gap:.0f} meV")
print(f"hbar = {hbar:.6e} meV s")
print(f"F(gap) = {F(gap):.4e} meV^-1")
print(f"F from separate modes = {hist[int(gap)]:.4e} meV^-1")
print(f"F(gap - cutoff)/F(gap) = {F(gap - cut) / F(gap):.4f}")
print(f"W = {W:.4f}, 2W = {2 * W:.4f}, W^2 = {W ** 2:.4e}")
print(f"Ratio E1,2 / A1 = {r_E:.4f} (discrete bath {sum_E / norm:.4f})")
print(f"Ratio A2 / A1 = {r_A2:.3e} (discrete bath {sum_A2 / norm:.3e})")
for name, r in (("A1", 1.0), ("E1,2", r_E), ("A2", r_A2)):
    print(f"Rate {name} = {r * G1:.3e} s^-1; rate/2pi = {r * G1 / 2e6 / np.pi:.3e} MHz")
print(f"Direct rate E1,2 to 1E = {G_1E:.1e} s^-1")
print("Trend with the gap:")
for D in (300.0, 400.0, 500.0):
    a, b = ratios(D)
    print(f"  gap {D:.0f} meV: A1 {rate_A1(D):.3e} s^-1, E/A1 {a:.4f}, A2/A1 {b:.3e}")
print("all good")
```

It prints:

```
Matrix elements to 1A1 in units of Lambda_perp:
  A1 1.414214, A2 2.9e-17, E1,2 3.0e-16, Ex,Ey 0.0e+00
Squared coupling E1,2 to 1E / Lambda_perp^2: 2.0000
Vibronic test, weights in units of 2 Lambda_perp^2:
  doublet energies 1.0, 1.7; couplings 0.03, 0.04
  A1, no phonon: exact 0.997107, formula 0.997093
  E1,2, one phonon: exact 1.4452e-03, formula 1.4536e-03
  A2, two phonons: exact 6.6353e-08, formula 6.6983e-08
  A2, equal doublet energies: exact 1.8e-31
Ladder test, Lambda_perp = 4.0 meV:
  hbar*rate exact 0.1774 meV, golden rule 0.1778 meV
Model parameters:
  Lambda_perp = 0.02 meV, gap = 400 meV
  S = 3, mode energy = 70 meV, width = 15 meV
  eta = 5.0e-05 meV^-2, cutoff = 50 meV
  1A1-1E gap = 1200 meV
hbar = 6.582120e-13 meV s
F(gap) = 8.8413e-04 meV^-1
F from separate modes = 8.8413e-04 meV^-1
F(gap - cutoff)/F(gap) = 1.6237
W = 0.0625, 2W = 0.1250, W^2 = 3.9062e-03
Ratio E1,2 / A1 = 0.0900 (discrete bath 0.0900)
Ratio A2 / A1 = 5.833e-04 (discrete bath 5.837e-04)
Rate A1 = 6.752e+06 s^-1; rate/2pi = 1.075e+00 MHz
Rate E1,2 = 6.077e+05 s^-1; rate/2pi = 9.672e-02 MHz
Rate A2 = 3.938e+03 s^-1; rate/2pi = 6.268e-04 MHz
Direct rate E1,2 to 1E = 1.7e-04 s^-1
Trend with the gap:
  gap 300 meV: A1 1.676e+07 s^-1, E/A1 0.0683, A2/A1 4.249e-04
  gap 400 meV: A1 6.752e+06 s^-1, E/A1 0.0900, A2/A1 5.833e-04
  gap 500 meV: A1 2.214e+06 s^-1, E/A1 0.0952, A2/A1 6.875e-04
all good
```
